# Kapitza conductance of an aluminium–silicon interface: acoustic and diffuse mismatch

**Question**

I have to calculate the phonon Kapitza conductance of a flat, welded Al–Si interface in the acoustic mismatch model (AMM) and the diffuse mismatch model (DMM), and show that both give a $T^3$ law. My inputs are rough two-figure values:

- Al: density 2.7 g/cm³, sound speeds 6.4 km/s (longitudinal) and 3.1 km/s (transverse)
- Si: density 2.3 g/cm³, sound speeds 9.0 km/s and 5.4 km/s

I have three problems. I lose track of the factors in the heat flux. I don't know what to do with a longitudinal wave that turns partly into a transverse one. And I am asked to show that the DMM transmits one half when both sides are the same material. How can an interface that isn't there reflect half the phonons?

**Answer**

Take two isotropic elastic half-spaces, medium 1 (Al) at $z<0$ and medium 2 (Si) at $z>0$. Each has one longitudinal and two transverse branches with $\omega=c_jk$. Scattering at the plane is elastic, and the electrons of the aluminium are left out. Let $T_1$ and $T_2$ be the temperatures of the phonons *arriving* from each side, and define $h=q/(T_1-T_2)$ for a small difference. This definition matters for your last question.

### The flux and the $T^3$ law

A phonon of branch $j$ arriving at angle $\theta$ to the normal crosses with probability $t_j(\mu)$, where $\mu=\cos\theta$. The energy flux from 1 to 2 is

$$Q(T)=\sum_j\int_{k_z>0}\frac{d^3k}{(2\pi)^3}\,\hbar\omega\,n(\omega,T)\,c_j\mu\,t_j(\mu),\qquad n=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

Write $d^3k=k^2\,dk\,d\mu\,d\varphi$. The azimuth gives $2\pi$, and $k=\omega/c_j$ gives $c_jk^2dk=\omega^2d\omega/c_j^2$. If $t_j$ does not depend on frequency, the integrals separate:

$$Q=\frac{1}{4\pi^2}\sum_j\frac{\Gamma_j}{c_j^2}\int_0^\infty\hbar\omega^3n\,d\omega,\qquad \Gamma_j=\int_0^1t_j(\mu)\,\mu\,d\mu.$$

With $x=\hbar\omega/k_BT$, the frequency integral is $(k_BT)^4/\hbar^3$ times

$$\int_0^\infty\frac{x^3dx}{e^x-1}=\sum_{m=1}^\infty\int_0^\infty x^3e^{-mx}dx=6\sum_{m=1}^\infty\frac1{m^4}=\frac{\pi^4}{15}.$$

Hence $Q=\dfrac{\pi^2k_B^4T^4}{60\hbar^3}\sum_j\Gamma_j/c_j^2$. The opposite flux is the same function of its own temperature, as shown below for each model. The net flux is therefore $Q(T_1)-Q(T_2)$, and $h=dQ/dT$:

$$\boxed{h=A\,T^3\sum_j\frac{\Gamma_j}{c_j^2},\qquad A=\frac{\pi^2k_B^4}{15\hbar^3}=2.0385\times10^{10}\ \mathrm{W\,K^{-4}\,s^{-2}}}$$

The models differ only in $\Gamma_j$.

### AMM: let the waves convert

The boundary conditions hold at every $x$ and $t$, so all waves share $\omega$ and the parallel slowness $p=\sin\theta/c$. The normal slowness is $q_j=\sqrt{1/c_j^2-p^2}$. Beyond the critical angle take the root $+i|q_j|$, so that the wave decays away from the interface.

Let $s=+1$ for waves going towards $+z$ and $s=-1$ for the others. With the common factor $e^{i\omega(px+sqz-t)}$ removed, the displacements are

$$\mathbf u_L=c_L(p,0,sq_L),\quad \mathbf u_{SV}=c_T(sq_T,0,-p),\quad \mathbf u_{SH}=(0,1,0).$$

The traction on the plane is $\sigma_{iz}=\lambda\delta_{iz}\nabla\!\cdot\!\mathbf u+\mu_s(\partial_zu_i+\partial_iu_z)$, with $\mu_s=\rho c_T^2$ and $\lambda=\rho(c_L^2-2c_T^2)$. Each derivative gives $i\omega$ times a component of $(p,0,sq)$. Set $\sigma_{iz}=i\omega\tau_i$ and $g=1-2c_T^2p^2$.

For L, the divergence factor is $c_L(p^2+q_L^2)=1/c_L$, so

$$\tau_x=2\rho c_T^2c_L\,s\,pq_L,\qquad \tau_z=\frac{\lambda}{c_L}+2\mu_sc_Lq_L^2=\rho c_Lg,$$

where the last step uses $q_L^2=1/c_L^2-p^2$. For SV the divergence vanishes, and

$$\tau_x=\rho c_T^3(q_T^2-p^2)=\rho c_Tg,\qquad \tau_z=-2\rho c_T^3\,s\,pq_T.$$

For SH, $\tau_y=\rho c_T^2\,s\,q_T$.

Now send in an L wave of unit amplitude from medium 1, with reflected amplitudes $R_L,R_S$ and transmitted amplitudes $D_L,D_S$. Continuity of $u_x,u_z,\tau_x,\tau_z$ gives

$$\begin{aligned}
c_{L1}p(1+R_L)-c_{T1}q_{T1}R_S&=c_{L2}pD_L+c_{T2}q_{T2}D_S,\\
c_{L1}q_{L1}(1-R_L)-c_{T1}pR_S&=c_{L2}q_{L2}D_L-c_{T2}pD_S,\\
2\rho_1c_{T1}^2c_{L1}pq_{L1}(1-R_L)+\rho_1c_{T1}g_1R_S&=2\rho_2c_{T2}^2c_{L2}pq_{L2}D_L+\rho_2c_{T2}g_2D_S,\\
\rho_1c_{L1}g_1(1+R_L)+2\rho_1c_{T1}^3pq_{T1}R_S&=\rho_2c_{L2}g_2D_L-2\rho_2c_{T2}^3pq_{T2}D_S.
\end{aligned}$$

For incident SV, replace the source terms (those with the "1") by the SV expressions with $s=+1$. These four linear equations are solved numerically at each $p$.

Amplitudes are not probabilities; energy fluxes are needed. The mean flux along $+z$ is $-\tfrac12\mathrm{Re}(\sigma_{iz}\dot u_i^*)=\tfrac12\omega^2\mathrm{Re}(\tau_iu_i^*)$. For a propagating L wave,

$$\tau_iu_i^*=2\rho c_T^2c_L^2sp^2q_L+\rho c_L^2sq_L(1-2c_T^2p^2)=s\rho c_L^2q_L.$$

The same substitution gives $s\rho c_T^2q_T$ for SV and SH. Outgoing L and SV packets separate because their velocities differ, so their fluxes add. Evanescent waves carry nothing away. Therefore

$$t_L=\frac{\rho_2c_{L2}^2\,\mathrm{Re}(q_{L2})|D_L|^2+\rho_2c_{T2}^2\,\mathrm{Re}(q_{T2})|D_S|^2}{\rho_1c_{L1}^2q_{L1}}.$$

Two cases close by hand. SH does not couple to the others. With $a=\rho_1c_{T1}\cos\theta_1$ and $b=\rho_2c_{T2}\cos\theta_2$, the conditions $1+R=D$ and $a(1-R)=bD$ give $D=2a/(a+b)$ and

$$t_{SH}=\frac ba D^2=\frac{4ab}{(a+b)^2}.$$

This holds while $\theta_2$ is real; beyond the critical angle the transmitted wave is evanescent and $t_{SH}=0$. At normal incidence ($p=0$) the L equations reduce to $1-R_L=D_L$ and $Z_1(1+R_L)=Z_2D_L$, with $Z=\rho c_L$. So $D_L=2Z_1/(Z_1+Z_2)$ and $t=Z_2D_L^2/Z_1=4Z_1Z_2/(Z_1+Z_2)^2$. Here $Z_1=2.7\times6.4=17.3$ and $Z_2=2.3\times9.0=20.7$, so $t=0.992$. For identical media $R=0$ and $D=1$ in the same mode solve the equations, so $t=1$ at every angle.

**Why both sides give the same $h$.** Scale the amplitudes so that their squares are fluxes, and let the matrix $S$ turn incoming into outgoing propagating waves at fixed $p$. Energy conservation makes $S$ unitary. Complex conjugation (time reversal) followed by the mirror $x\to-x$ turns a solution into another with the same $p$ and with incoming and outgoing waves exchanged. From the vectors above, L amplitudes also change sign, while SV and SH amplitudes do not. Call this diagonal sign matrix $P$. Then $P\,\mathrm{in}^*=SP\,\mathrm{out}^*$, so $PSP\,S^*=1$. Unitarity gives $(S^*)^{-1}=S^T$, hence $PSP=S^T$ and $|S_{\beta\alpha}|^2=|S_{\alpha\beta}|^2$.

Since $p^2=(1-\mu^2)/c_j^2$, we have $\mu\,d\mu/c_j^2=-p\,dp$, and

$$\sum_j\frac{\Gamma_j}{c_j^2}=\int p\,dp\,M(p),\qquad M(p)=\sum_{\alpha\in1,\,\beta\in2}|S_{\beta\alpha}|^2.$$

By the symmetry just shown, $M$ is the same from either side, so the opposite flux is indeed the same function $Q$. Unitarity also limits $M$ to the smaller of the numbers of propagating modes in the two media. Integrating each number gives a bound:

$$\sum_j\frac{\Gamma_j}{c_j^2}\le\tfrac12\min(S_1,S_2),\qquad S_i=\sum_j\frac1{c_{ij}^2}.$$

**Numbers.** An L wave arriving from Al at 30° sends 0.906 of its energy into Si as L and 0.084 as SV. It reflects 0.010 as SV and 0.0001 as L. The angular integrals from the Al side are 0.3025 (L), 0.1341 (SV) and 0.1582 (SH), so

$$\sum_j\frac{\Gamma_j}{c_j^2}=\frac{0.3025}{6.4^2}+\frac{0.1341+0.1582}{3.1^2}=0.0378\ \mathrm{s^2/km^2}.$$

With $1\ \mathrm{s^2/km^2}=10^{-6}\ \mathrm{s^2/m^2}$, this gives $h_{AMM}/T^3=771\ \mathrm{W\,m^{-2}K^{-4}}$.

The mean transmission of a branch is $2\Gamma_j$. For transverse waves from Al it is small (0.27 and 0.32) although the impedances match well. Beyond $\arcsin(3.1/5.4)=35°$ no propagating wave in Si has the required $p$, and the part of the mean inside that cone is at most $\sin^235°=0.33$. For L waves the L-to-L cone ends at 45.3° and could supply at most $(6.4/9.0)^2=0.506$. The mean is 0.605, so at least $0.605-0.506=0.099$ comes from larger angles, where the energy enters Si as SV. Without mode conversion this part of the longitudinal transmission would be missing.

### DMM: forget where the phonon came from

The DMM assumes that a scattered phonon loses all memory of its side, branch and direction. The probability of ending in medium 2 is then the same for a phonon that came from 1 (transmission) and one that came from 2 (reflection):

$$t_{12}=1-t_{21}.$$

A constant $t$ gives $\Gamma_j=t/2$, so the flux from side $i$ in each frequency interval is proportional to $S_it$. At equal temperatures the two fluxes must balance at each frequency, because elastic scattering would otherwise change the equilibrium occupations. So $S_1t_{12}=S_2t_{21}=S_2(1-t_{12})$, and

$$\boxed{t_{12}=\frac{S_2}{S_1+S_2}}\qquad\Rightarrow\qquad t_{12}=\frac{S}{2S}=\frac12\ \text{ for identical media.}$$

There is a counting picture. A branch offers outgoing waves with $|\mathbf k_\parallel|<\omega/c$, which is $\pi(\omega/c)^2/(2\pi)^2=\omega^2/(4\pi c^2)$ channels per area. Side $i$ has $\omega^2S_i/(4\pi)$ channels. If all are equally likely, the share on side 2 is $S_2/(S_1+S_2)$.

The conductance follows from

$$\sum_j\frac{\Gamma_j}{c_{1j}^2}=\frac{t_{12}S_1}{2}=\frac{S_1S_2}{2(S_1+S_2)},$$

which is symmetric in the two media, as required. For Al–Si,

$$S_1=\frac1{6.4^2}+\frac2{3.1^2}=0.2325,\qquad S_2=\frac1{9.0^2}+\frac2{5.4^2}=0.0809\ \mathrm{s^2/km^2}.$$

Thus $t_{12}=0.0809/0.3135=0.258$, $t_{21}=0.742$, and the sum is $0.258\times0.2325/2=0.0300\ \mathrm{s^2/km^2}$.

| | $h/T^3$ (W m⁻² K⁻⁴) | $h$ at 2 K (W m⁻² K⁻¹) |
|---|---|---|
| AMM | 771 | 6165 |
| DMM | 612 | 4895 |
| upper bound | 825 | |

The rough inputs justify two figures at best; the rest are there so you can check your arithmetic. Rounding of the inputs alone allows about ±2% in each $h$. Real silicon is also elastically anisotropic. With cubic elastic constants for Si and the same isotropic Al, the values move by about 1% for a (001) face. For a (111) face they rise by about 5% (AMM near 810, DMM near 640, bound near 880), while the AMM/DMM ratio stays near 1.3. The Kapitza resistances $1/h$ at 2 K are $1.6\times10^{-4}$ and $2.0\times10^{-4}\ \mathrm{m^2\,K\,W^{-1}}$. These are the phonon boundary part only. At 2 K aluminium is a normal metal, and heat held by its electrons must first pass to its phonons. For a film of thickness $d$ that step has a conductance per area of roughly $5\Sigma T^4d$. With a typical literature coupling $\Sigma\approx0.2$–$0.3\times10^9\ \mathrm{W\,m^{-3}K^{-5}}$, this is about 2000 W m⁻² K⁻¹ for $d=100$ nm, smaller than $h$. In films thinner than a few hundred nanometres this series resistance can exceed the Kapitza resistance.

The AMM is 26% above the DMM for this pair, but that order is not general. Make medium 2 much denser at fixed sound speeds: the traction equations then force the transmitted amplitudes to fall as $1/\rho_2$, so the transmitted flux, proportional to $\rho_2|D|^2$, and with it the AMM conductance tend to zero, while the DMM does not contain the density at all.

### What the one half means

The DMM does not describe an absent interface. It describes a plane that randomises every phonon, even when the solid is the same on both sides. Such a plane is a real scatterer, and half of the outgoing channels lie on each side. An absent interface is the AMM case, $t=1$. For Si on Si the two models give 825 and 412 W m⁻² K⁻⁴.

You may still object that the AMM value is finite when nothing is there. That comes from using the temperatures of the *arriving* phonons. Look instead at the energy density beside the plane. Let $n_1,n_2$ be the arriving occupations at one frequency.

In the DMM the outgoing phonons on side 1 have a uniform mean occupation $n_1^{out}$, fixed by flux balance:

$$S_1n_1^{out}=(1-t_{12})S_1n_1+t_{21}S_2n_2.$$

Using $t_{21}S_2=t_{12}S_1$ and $1-t_{12}=t_{21}$ gives $n_1^{out}=t_{21}n_1+t_{12}n_2$. On side 2,

$$S_2n_2^{out}=t_{12}S_1n_1+(1-t_{21})S_2n_2,$$

which gives the same value. Half the states on each side are arriving and half are outgoing, so the mean occupations differ by

$$\frac{n_1+n^{out}}2-\frac{n_2+n^{out}}2=\frac{n_1-n_2}2.$$

For a small temperature difference the local drop is therefore $(T_1-T_2)/2$ for any pair of media in the DMM, and the conductance based on it is $2h$.

With $t=1$ in identical media, the states moving towards $+z$ have occupation $n_1$ and those moving towards $-z$ have $n_2$ on both sides, so the mean occupation is $(n_1+n_2)/2$ on each side. The local drop is zero and the local conductance diverges, as it should for no interface.

### Where the $T^3$ law stops

It needs linear dispersion and frequency-independent transmission. The welded plane contains no length, so the AMM $t_j$ cannot depend on frequency; roughness would introduce a length. For dispersion, differentiate $n$ with respect to $T$: the contributions to $h$ are weighted by $x^4e^x/(e^x-1)^2$. Take 1 THz as a chosen marker, not a property of Al or Si. The share of $h$ carried above it is below $10^{-6}$ at 2 K, 3.5% at 5 K and 44% at 10 K. If dispersion is negligible below that frequency, it does not disturb the law at 2 K. At 10 K it may, but the share is not itself the error: the size of the deviation depends on the real dispersion curves.

The numerical check sums the flux directly over wavevectors, from both sides, and tests the DMM result and the halved local drop with random lossless scattering matrices.

## Computed values

```
Al rough density: 2.7 g/cm^3
Al rough speeds L, T: 6.4, 3.1 km/s
Si rough density: 2.3 g/cm^3
Si rough speeds L, T: 9.0, 5.4 km/s
S_Al, S_Si: 0.23253, 0.08093 s^2/km^2
prefactor pi^2 kB^4/(15 hbar^3): 2.03851e+10 W K^-4 s^-2
normal-incidence t for L, T: 0.9919, 0.9621
critical angle Al to Si, L to L: 45.33 deg
critical angle Al to Si, T to T: 35.03 deg
L at 30 deg: transmitted L, SV: 0.9060, 0.0836
L at 30 deg: reflected L, SV: 0.0001, 0.0102
largest energy-balance error: 4.4e-16
AMM Gamma from Al, L SV SH: 0.30250 0.13410 0.15823
AMM Gamma from Si, L SV SH: 0.48863 0.44635 0.48012
AMM mean t from Al, L SV SH: 0.6050 0.2682 0.3165
AMM sum Gamma/c^2 from Al: 0.037804 s^2/km^2
AMM sum Gamma/c^2 from Si: 0.037804 s^2/km^2
DMM t Al to Si, Si to Al: 0.2582, 0.7418
DMM sum Gamma/c^2: 0.030018 s^2/km^2
AMM h/T^3: 770.6 W m^-2 K^-4
DMM h/T^3: 611.9 W m^-2 K^-4
upper bound h/T^3: 824.9 W m^-2 K^-4
AMM/DMM ratio: 1.2594
AMM/bound, DMM/bound: 0.9342, 0.7418
h at 2 K, AMM: 6165.2 W m^-2 K^-1
h at 2 K, DMM: 4895.4 W m^-2 K^-1
direct sum at 2 K, AMM from Al: 6165.2 W m^-2 K^-1
direct sum at 2 K, AMM from Si: 6165.2 W m^-2 K^-1
direct sum at 2 K, DMM from Al: 4895.4 W m^-2 K^-1
resistance at 2 K, AMM: 1.6220e-04 m^2 K W^-1
resistance at 2 K, DMM: 2.0427e-04 m^2 K W^-1
temperature exponent from sums at 1 and 2 K: 3.000000
random scattering channels Al, Si: 655, 230
random scattering t Al to Si: 0.2597
random scattering local/incident drop Al-Si: 0.5007
random scattering channels Si, Si: 230, 230
random scattering t Si to Si: 0.5006
random scattering local/incident drop Si-Si: 0.5007
AMM mean t Si to Si: 1.000000
Si-Si h/T^3, AMM: 824.9 W m^-2 K^-4
Si-Si h/T^3, DMM: 412.5 W m^-2 K^-4
chosen frequency ceiling: 1.0 THz
share of h above ceiling at 2 K: 5.75e-05 %
share of h above ceiling at 5 K: 3.5 %
share of h above ceiling at 10 K: 44.2 %
```
